Transverse field from unequal valley heating in cubic semiconductors

**Q.** A cubic crystal has an isotropic ohmic conductivity. If I force a current along a bar cut at an odd angle, why should a steady field appear across it, with no magnet present?

**A.** Cubic symmetry makes the linear conductivity isotropic. It does not make each valley isotropic. Let the conduction band have N equivalent ellipsoidal valleys with unit axes a_i: three for ⟨100⟩ valleys at the zone boundary, four for ⟨111⟩ valleys there. With one scattering time for all directions, the light transverse mass gives a large mobility μ_t across the axis, and the heavy longitudinal mass a small mobility μ_l along it. Write

M_i = μ_t 1 + Δ a_i a_i,  Δ = μ_l − μ_t.

Let n be the electron density, n_i the fraction in valley i, and g_i the factor by which heating lowers its mobility. With e > 0 and j the conventional current density,

j = e n Σ_i n_i g_i M_i E.

For both sets of valleys Σ_i a_i a_i = (N/3) 1. If all products n_i g_i are equal, M_i is replaced by its average

μ0 = μ_t + Δ/3 = (2μ_t + μ_l)/3,

and j is parallel to E. The transverse field therefore needs unequal n_i g_i.

**Q.** The valleys have the same energy. What makes them unequal?

**A.** The power they take from the field. An electron in valley i receives e g_i p_i, where

p_i = E·M_i·E = μ_t E² + Δ(a_i·E)².

I assume a uniform, nondegenerate gas, parabolic valleys, a temperature T_i for each valley, and one constant energy relaxation time τ_E to the lattice at T_L. In the steady state

e g_i p_i = (3/2) k (T_i − T_L)/τ_E.

For the example I take g_i = T_L/T_i. With t_i = T_i/T_L and κ = 2eτ_E/(3kT_L) this reads

t_i(t_i − 1) = κp_i,  t_i = [1 + √(1 + 4κp_i)]/2.

The positive root is taken because a temperature is positive. When Δ < 0, a valley whose axis lies near the field has a small p_i and stays cool.

**Q.** That gives different mobilities. Why should electrons also move from one valley to another?

**A.** Because hot electrons scatter between valleys more often. Let w(T_i) be the rate from valley i to one other valley. Gain equals loss when

Σ_{j≠i} n_j w_j = (N − 1) n_i w_i.

Adding n_i w_i to both sides makes the left side the same sum for every i. Hence n_i w_i is the same for all valleys, and

n_i = (1/w_i)/Σ_j(1/w_j).

The cool valleys fill. Here an arriving electron is assumed to take the temperature of its new valley; the energy it carries across is considered below.

**Q.** You need w to rise with temperature. Can you show that it does?

**A.** Take intervalley phonons of energy ħω and a constant coupling. An electron of energy ε scatters at a rate proportional to the final density of states,

N_q√(ε + ħω) + (N_q + 1)√(ε − ħω),

where N_q is the phonon number at T_L and the second term exists for ε > ħω. The normalized Maxwellian weight is proportional to T^(−3/2)√ε exp(−ε/kT). Put z = ħω/2kT. In the absorption integral set ε = (ħω/2)(s − 1), so that ε(ε + ħω) = (ħω/2)²(s² − 1). Then

∫√[ε(ε + ħω)] e^(−ε/kT) dε = (ħω/2)² e^z ∫₁^∞ √(s² − 1) e^(−zs) ds = (ħω/2)² e^z K1(z)/z.

For emission, ε = (ħω/2)(s + 1) gives the same integral with e^(−z) in place of e^z. Since (ħω/2)²/z = (ħω/2)kT,

w ∝ T^(−1/2) K1(z) [N_q e^z + (N_q + 1)e^(−z)].

Its logarithmic slope at T_L, called λ, follows from dz/d ln T = −z and K1′ = −K0 − K1/z. The factor T^(−1/2) gives −1/2, and K1 gives 1 + zK0/K1. The bracket has the derivative −z[N_q e^z − (N_q + 1)e^(−z)], which is zero at T = T_L because (N_q + 1)/N_q = e^(2z) there. So

λ = 1/2 + zK0(z)/K1(z) > 0.

This is the slope at T_L. For T > T_L, z is smaller, so N_q e^z < (N_q + 1)e^(−z) and the bracket rises too, while the other factors still contribute the positive slope 1/2 + zK0/K1. Hence w rises at every temperature above T_L.

**Q.** Then derive the transverse field. I want to see where each factor comes from.

**A.** Begin with weak heating. Let δ_i = (T_i − T_L)/T_L and let γ = −d ln g/d ln T at T_L. To first order g_i = 1 − γδ_i, and the power balance gives δ_i = κp_i. Also 1/w_i ∝ 1 − λδ_i; division by the sum over valleys gives n_i = (1/N)[1 − λ(δ_i − δ̄)], where δ̄ is the mean of the δ_i. Therefore

n_i g_i = (1/N)[1 + λδ̄ − (λ + γ)δ_i].

Put this into the current with δ_i = κμ_t E² + κΔ(a_i·E)² and M_i E = μ_t E + Δ a_i(a_i·E). Terms with the same weight for every valley give a current along E, since Σ a_i a_i is isotropic. The product of the second part of δ_i with μ_t E is also along E. One product can point elsewhere:

−(λ + γ)κΔ² (1/N) Σ_i (a_i·E)³ a_i.

One factor Δ comes from unequal heating, the other from unequal conduction, so the effect does not depend on the sign of Δ.

For ⟨100⟩ valleys the average is (1/3)Σ_α E_α³ e_α, with α running over the cube axes. For ⟨111⟩ valleys write a_i = s/√3 with s = (1,1,1), (−1,1,1), (1,−1,1), (1,1,−1). Averages with odd powers of two different signs vanish, and the x component becomes

(1/9)[E_x³ + 3E_x(E_y² + E_z²)] = (1/9)[3E²E_x − 2E_x³].

The first term on the right belongs to a vector along E. Both cases thus have the form

j/(en) = (scalar) E − (λ + γ)κΔ² q Σ_α E_α³ e_α,

with q = 1/3 for ⟨100⟩ valleys and q = −2/9 for ⟨111⟩ valleys.

Now the current flows along the unit vector l and the sides are open, so no net current crosses the bar. Write E = E_l l + E_t. Since E_t is itself of third order in E_l, it may be dropped inside the cubic term, and the scalar multiplying it is μ0. Setting the transverse current to zero gives

E_t/E_l = (λ + γ)κ(Δ²/μ0) q E_l² [Σ_α l_α³ e_α − l Σ_α l_α⁴].

The last term removes the part along l. This is the Sasaki-Shibuya field to leading order in the heating.

**Q.** For which directions does the bracket vanish?

**A.** It vanishes when l_α³ = S l_α for every α, with S = Σ l_α⁴. Each component is then zero or has l_α² = S. All nonzero components have equal magnitude, which leaves the directions 100, 110 and 111 and their equivalents.

For a current at angle θ from [100] in the (001) plane, take t = (−sinθ, cosθ, 0). The projection of the bracket on t is

−cos³θ sinθ + sin³θ cosθ = −sinθ cosθ cos2θ = −(1/4) sin4θ.

For ⟨100⟩ valleys E_t is negative between 0 and 45°: the total field leans from the current towards [100]. The valley along [100] is cool and full, and its electrons move easily across its axis. They would carry the current away from [100], and the transverse field holds it back. For ⟨111⟩ valleys the sign is reversed.

**Q.** An expansion to third order proves nothing at high field. Perhaps the next order gives a field along 111.

**A.** Symmetry excludes it, under one condition. Suppose the steady state is unique for each E. A rotation R of the crystal's point group turns a steady state in the field E into one in the field RE, so

j(RE) = R j(E).

If RE = E, then R j = j. For E along [100], use the half turn (x, y, z) → (x, −y, −z). It requires j_y = −j_y and j_z = −j_z, so both vanish. For E along [111], use the threefold rotation (x, y, z) → (z, x, y). It requires j_x = j_y = j_z, so j is along [111]. No expansion in E was made. The five cubic classes T, Th, Td, O and Oh all contain both rotations.

**Q.** And 110? Your bracket vanished there too.

**A.** In O and Oh a half turn about [110] gives the same conclusion. The other classes lack it. Counting the independent vectors left fixed by every operation that fixes [110] gives 3 for T, 2 for Th and Td, and 1 for O and Oh. For 100 and 111 the count is 1 in all five.

Cubic silicon carbide has class Td, whose symmetry alone permits a current along [001] when the field is along [110]. The present model has none, because its temperatures depend on E through the even function p_i, so j(−E) = −j(E). This raises the symmetry of the model to Oh.

**Q.** If the field is along 100, the ⟨100⟩ valleys are certainly not equally hot. Does that not contradict your mechanism?

**A.** No. Unequal heating is necessary, not sufficient. With E along [100] at 20 kV/cm, in the silicon carbide example treated below, the valleys x, y, z reach 411, 532 and 532 K. Each M_i has [100] as a principal axis, so each valley carries its current along the field. Along [111] all three have (a_i·E)² = E²/3 and reach 496 K. Individual valley currents then have transverse parts, but these cancel with equal weights. For ⟨111⟩ valleys it is the field along 100 that heats all valleys equally.

**Q.** You have fixed the field. In the bar I fix the current. Does j parallel to E settle that case?

**A.** Not completely. With the current along 111, E_t = 0 is a solution. Another field might carry the same current. To exclude it, let S be the symmetric part of the differential mobility matrix, the derivative of j/(en) with respect to E. If S is positive definite throughout a ball of fields, join two fields E1 and E2 in it by a straight line. Then

(E2 − E1)·(j2 − j1) = en ∫₀¹ (E2 − E1)·S·(E2 − E1) ds > 0,

so different fields carry different currents. For the example, the smallest eigenvalue of S on a grid of magnitudes from 1 to 32 kV/cm and directions covering the cubic wedge was 84 cm²/Vs. This is numerical evidence from sampled points, not a proof for every field between them.

**Q.** Can the condition really fail, or is it a formality?

**A.** It can fail. Put ⟨100⟩ valleys in a field E along l = [111]/√3 and add a small transverse δE_t along t. To first order

δp_i = 2ΔE (a_i·l)(a_i·t) δE_t.

These changes sum to zero because l·t = 0, so the normalization of the populations does not change. At the symmetric point each weight is n_i g_i = g/3, and its relative change is that of h = g/w. The transverse current is therefore

δj_t/(en) = gμ0 δE_t + ΔE Σ_i (g/3)(d ln h/dp) δp_i (a_i·l)(a_i·t).

Since (a_i·l)² = 1/3 and Σ(a_i·t)² = 1, the sum of (a_i·l)²(a_i·t)² is 1/3. With p = μ0E² this becomes

δj_t/(en δE_t) = gμ0 [1 + (2/9)(Δ/μ0)² d ln h/d ln p].

Heating lowers h, so the second term is negative. If it exceeds 1 in size, a small transverse field drives, once the valleys have adjusted to it, a current that adds to the charge on the sides, and E_t = 0 is unstable. Slow transfer between valleys makes the growth slower but does not prevent it. For μ_l < μ_t the ratio |Δ|/μ0 cannot exceed 3/2, so instability requires |d ln h/d ln p| > 2 at the least.

For the silicon carbide example at 20 kV/cm the square bracket is 0.89. In a cold model with T_L = 40 K and μ_l/μ_t = 0.1, and with μ0, τ_E and ħω kept from that example, it is −0.55 at 9.9 kV/cm along 111. There, at the same E_l, the transverse current also vanishes for E_t/E_l = 1.06 and for E_t/E_l = −0.14 along [2,−1,−1]. The current is then exactly along 111, but smaller than in the symmetric state. With E_l raised by about 4.5%, a field with E_t/E_l = −0.14 carries the same current as the symmetric state, so the current no longer fixes the field. At the original E_l, with the valleys adjusted, the 2×2 transverse differential mobility has a negative eigenvalue at E_t/E_l = −0.14, so that branch is itself unstable. At 1.06 both eigenvalues are positive, which is necessary for stability but does not prove it. Such a state breaks the symmetry of the crystal and the current together, so the symmetry argument does not forbid it.

**Q.** Return to ordinary behaviour. What replaces the leading law when the electrons are really hot?

**A.** Keep the shares ν_i = n_i g_i/Σ_j n_j g_j as they are. For ⟨100⟩ valleys and a current in (001), the mobility tensor is proportional to a diagonal one with elements σ_x = μ_t + Δν_x and σ_y = μ_t + Δν_y. Along l and t its elements are

σ_tl = (σ_y − σ_x) sinθ cosθ,  σ_tt = σ_x sin²θ + σ_y cos²θ.

The condition σ_tl E_l + σ_tt E_t = 0 gives

E_t/E_l = Δ(ν_x − ν_y) sinθ cosθ / [μ_t + Δ(ν_x sin²θ + ν_y cos²θ)].

The shares belong to the total field, including E_t, so the equation must be solved self-consistently.

There is also a hot limit. For κp_i ≫ 1 the quadratic gives T_i ∝ √p_i. When in addition kT_i ≫ ħω, K1(z) → 1/z and w ∝ √T. Then ν_i ∝ 1/(w_i T_i) ∝ p_i^(−3/4). The common factor E² cancels from the shares, and the equation for E_t/E_l no longer contains the field strength. In this model the ratio therefore stops growing as E_l². Real bands need not remain parabolic that far.

**Q.** Give me numbers for a power material.

**A.** Take n-type cubic silicon carbide, 3C-SiC, with three ⟨100⟩ valleys and rough parameters: masses 0.68 and 0.25 m_e, μ0 = 700 cm²/Vs, τ_E = 0.15 ps, ħω = 80 meV and T_L = 300 K. The mobilities are μ_t = 887 and μ_l = 326 cm²/Vs, so Δ = −561 cm²/Vs. Let E_l = 20 kV/cm at θ = 22.5°.

The self-consistent solution has T = 427, 521 and 533 K in valleys x, y, z, with populations 0.416, 0.297 and 0.287. Dividing by T_i and normalizing gives ν = 0.4675, 0.2738 and 0.2587. With sinθ cosθ = 0.3536,

numerator = −561 × 0.1937 × 0.3536 = −38.4 cm²/Vs,

denominator = 887 − 561 × (0.4675 × 0.1464 + 0.2738 × 0.8536) = 717 cm²/Vs.

The ratio is E_t/E_l = −0.054, or E_t = −1.07 kV/cm. The field lies 3.1° from the current, towards [100], and gives 1.07 V across a bar 10 µm wide. This applies far from the end contacts, which short the transverse voltage.

**Q.** How much of this would the leading law have told me?

**A.** Its sign, and its size at low field. Here λ = 1.70, γ = 1 and κμ0E_l² = 1.083, so it predicts

−2.70 × 1.083 × (561/700)²/12 = −0.156,

about 2.9 times the full value. At 5 kV/cm it gives −0.0098 against −0.0088, an excess of 12% of the full value; at 2 kV/cm the two agree within about 2%. The full ratio is −0.027 at 10 kV/cm and −0.064 at 30 kV/cm, far slower than quadratic growth.

The angle dependence also departs from sin4θ. That law gives equal values at 10° and 35°, but at 20 kV/cm the full values are −0.031 and −0.039.

To separate the two causes, keep g_i in the power balance, so that the temperatures follow the same law as before. With g_i then dropped from the current only, the unequal populations give −0.032 at 20 kV/cm and 22.5°; with equal populations and g_i kept in the current, the mobility loss gives −0.018. (Setting g_i = 1 in the power balance as well makes the valleys hotter and is a different case, with ratio −0.054.) In weak heating these parts stand as λ:γ and add; here their sum, −0.050, falls short of −0.054. Replacing the axes by the four ⟨111⟩ axes, with all other parameters held, gives +0.027. The numerical output lists these cases.

**Q.** Would a real silicon carbide device show one volt?

**A.** I would trust the order of magnitude more than the second digit. The field is 1.3% of a rough breakdown field of 1.5 MV/cm, and the tunnelling exponent of about 6300 makes interband tunnelling negligible. At a density of 10¹⁶ cm⁻³ degeneracy is negligible, and a 10 ns pulse warms the lattice by about 1.2 K. Letting electrons carry their thermal energy between valleys brings in the absolute intervalley rate, which the earlier results did not need. For a rough coupling of 5×10⁸ eV/cm and a mass density of 3.2 g/cm³ the ratio becomes −0.050; for 1×10⁹ and 2×10⁹ eV/cm it becomes −0.043 and −0.026. A mobility ratio μ_l/μ_t larger by 20%, at fixed μ0, changes it to −0.037. Power devices also run hot: at 450 K, with μ0 ∝ T_L^(−1.5) and τ_E held, it is −0.026, half the value at 300 K.

The weakest assumption is the electron temperature itself. The low-field momentum relaxation time is 0.13 ps, close to τ_E, and the drift energy reaches 10% of the thermal energy. The model's saturation speed along 111 is 1.3×10⁷ cm/s, below the rough 2×10⁷ cm/s usually assigned to this material. In the model this speed varies as τ_E^(−1/2), so reaching the higher value at the same μ0 would need τ_E of about 0.07 ps. That would reduce the heating, but it would make τ_E shorter than the low-field momentum relaxation time, whereas an electron temperature model needs it to be much longer. A momentum-resolved calculation is needed for a design value.

**Q.** Suppose I measure a transverse voltage. How do I know it is not strain in the film?

**A.** Strain can split the valleys and destroy the cubic symmetry. If valley x lies lower than valley y by a small energy η, then in the ohmic limit ν_x − ν_y = η/(3kT_L), and the same current-frame formula gives

E_t/E_l ≈ Δ η sinθ cosθ/(3μ0kT_L).

For the example at 22.5° this is about −0.004 per meV. Unlike the heating effect, this ratio survives as E_l → 0. A low-field measurement on the same bar therefore reveals it, provided that contact misalignment, which also gives a constant ratio, has been removed.

The surfaces matter in very narrow bars. Open sides cancel the total transverse current, not the current of each valley, so electrons must change valley near the sides. Population differences decay at a rate of about 3w. With diffusion constant D, this gives a layer of thickness √(D/3w). With D = μ0kT_L/e, w at the mean valley temperature and the rough coupling of 5×10⁸ eV/cm, it is about 60 nm; it varies inversely with the coupling. The uniform solution requires a bar much wider than that, as the 10 µm bar is.

Table of computed values

```
n-type 3C-SiC, rough parameters, lattice at 300 K
masses long., trans.: 0.68, 0.25 m_e; phonon 80 meV
intervalley coupling 5.0e+08 eV/cm; mass density 3.2 g/cm3
mu0, mu_t, mu_l: 700.0, 887.0, 326.1 cm2/Vs
energy relaxation time: 0.15 ps
low-field momentum relaxation time: 0.1261 ps
saturation speed along 111: 1.345e+07 cm/s
intervalley rate at 300 K to one other valley: 7.372e+10 1/s
lambda at 300 K (gamma = 1): 1.7
heating parameter 2 e tau mu0 E^2/(3 k T_L) at 20 kV/cm: 1.083
Example: 20 kV/cm along current, 22.5 deg from [100] in (001)
valley temperatures x, y, z: 427.0, 521.1, 532.6 K
valley populations x, y, z: 0.4158, 0.2972, 0.2870
conduction shares nu x, y, z: 0.4675, 0.2738, 0.2587
E_t/E_l: -0.05352
E_t: -1.07 kV/cm
angle of total field from current: -3.064 deg
transverse voltage across 10 um: 1.07 V
drift speed: 7.982e+06 cm/s
E_t/E_l, repopulation only: -0.03186
E_t/E_l, mobility only: -0.01816
E_l 2 kV/cm: E_t/E_l full -0.00154, leading law -0.00156
E_l 5 kV/cm: E_t/E_l full -0.00877, leading law -0.00978
E_l 10 kV/cm: E_t/E_l full -0.02672, leading law -0.03912
E_l 20 kV/cm: E_t/E_l full -0.05352, leading law -0.15647
E_l 30 kV/cm: E_t/E_l full -0.06388, leading law -0.35205
E_t/E_l at 10 deg, 20 kV/cm: -0.03119
E_t/E_l at 35 deg, 20 kV/cm: -0.03866
same angle 22.5 deg, <111> valleys, E_t/E_l: 0.02748
E along 100, 20 kV/cm, T x,y,z: 410.6, 532.1, 532.1 K
E along 111, 20 kV/cm, T x,y,z: 496.4, 496.4, 496.4 K
largest |E_t/E_l| along 100, 111, 110 below 1e-8: 1e-16
fixed dimensions, E along (1, 0, 0): T 1, Th 1, Td 1, O 1, Oh 1
fixed dimensions, E along (1, 1, 1): T 1, Th 1, Td 1, O 1, Oh 1
fixed dimensions, E along (1, 1, 0): T 3, Th 2, Td 2, O 1, Oh 1
smallest differential mobility up to 32 kV/cm: 83.98 cm2/Vs
111 stability factor, SiC at 20 kV/cm: 0.8927
Cold model: 40 K, mu_l/mu_t 0.1, E_l 9.92 kV/cm along 111
its stability factor -0.550, spontaneous E_t/E_l 1.060
Neglected effects at the example's numbers
E_t/E_l with energy carried between valleys: -0.05042
E_t/E_l with mobility as T^-1/2: -0.05408
E_t/E_l with mu_l/mu_t raised by 20 %: -0.03733
E_t/E_l with lattice at 450 K, mu0 as T_L^-1.5: -0.02635
largest drift energy / thermal energy: 0.1034
mass change 2 alpha <energy>, alpha 0.3/eV: 0.0413
degeneracy n/(3 N_c), n = 1e16 cm-3: 6.44e-04
lattice warming in a 10 ns pulse (2.2 J/cm3K): 1.163 K
surface layer of altered valley populations: 58.56 nm
field / rough breakdown field 1.5 MV/cm: 0.01335
band-to-band tunnelling exponent, gap 2.4 eV: 6340
```
